# Surface concentration of a uniformly doped half-space with first-order dopant evaporation: test program

```python
"""
Result under test: a half-space x > 0, uniformly doped to C0, obeys
    C_t = D C_xx,   D C_x(0,t) = h C(0,t),   C(x,0) = C0,
and therefore C(0,t) = C0 exp(h^2 t/D) erfc(h sqrt(t/D)).
D: diffusivity; h: evaporation velocity; t: time; x: depth.
The numerical solver uses c = C/C0, lengths in nm and times in s.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfcx

# Rough parameters for phosphorus in silicon; h is an assumed value.
temperature = const.zero_Celsius + 1000.0   # K
D = 1.3                                     # nm^2/s
h = 0.03                                    # nm/s
C0 = 1.0e18                                 # cm^-3
t_end = 3600.0                              # s
n_i = 7.0e18                                # cm^-3, rough, at temperature
activation = 3.7                            # eV, rough, for D
vapour_torr = 1.0e-8                        # Torr, rough, silicon
atom_density = 5.0e28                       # m^-3, silicon, rounded
wafer_nm = 7.25e5                           # nm
nm_to_cm = 1.0e-7


def surface(t, diffusivity=D):
    return erfcx(h * np.sqrt(t / diffusivity))


def profile(x, t):
    z = x / (2 * np.sqrt(D * t))
    return erf(z) + np.exp(-z**2) * erfcx(z + h * np.sqrt(t / D))


def lost_length(t):
    """Lost dose divided by C0, in nm."""
    root = h * np.sqrt(t / D)
    return D / h * (erfcx(root) - 1 + 2 * root / np.sqrt(np.pi))


# Nodes are dense at the surface; each owns the space between midpoints.
depth = 12 * np.sqrt(D * t_end)
u = np.linspace(0, 1, 801)
x = depth * np.sinh(4 * u) / np.sinh(4)
dx = np.diff(x)
volume = np.empty_like(x)
volume[0], volume[-1] = dx[0] / 2, dx[-1] / 2
volume[1:-1] = (dx[:-1] + dx[1:]) / 2


def simulate(times, order=1, enhanced=False, recession=0.0):
    """Solve the conservation law with a chosen surface-loss law."""
    def rate(t, c):
        middle = (c[:-1] + c[1:]) / 2
        local_D = D
        if enhanced:
            a = middle * C0
            root = np.sqrt(a**2 + 4 * n_i**2)
            local_D = D * (a + root) / (2 * n_i) * (1 + a / root)
        toward_surface = local_D * np.diff(c) / dx + recession * middle
        change = np.empty_like(c)
        change[0] = toward_surface[0] - h * c[0]**order
        change[1:-1] = np.diff(toward_surface)
        change[-1] = recession * c[-1] - toward_surface[-1]
        return change / volume
    answer = solve_ivp(rate, (0, times[-1]), np.ones_like(x),
                       method="LSODA", t_eval=times, rtol=1e-7,
                       atol=1e-9, lband=1, uband=1)
    assert answer.success, answer.message
    return answer.y.T


# Direct solution of the original problem against the derived formulas.
times = np.array([60.0, 600.0, t_end])
numeric = simulate(times)
surface_error = profile_error = dose_error = sink_error = 0.0
for t, c in zip(times, numeric):
    surface_error = max(surface_error, abs(c[0] - surface(t)))
    profile_error = max(profile_error, np.max(abs(c - profile(x, t))))
    missing = np.sum(volume * (1 - c))
    dose_error = max(dose_error, abs(missing / lost_length(t) - 1))
    w = c - D / h * np.gradient(c, x, edge_order=2)
    sink = erf(x / (2 * np.sqrt(D * t)))
    sink_error = max(sink_error, np.max(abs(w - sink)))
# Tolerances allow for the second-order spatial grid.
assert surface_error < 5e-4
assert profile_error < 5e-4
assert dose_error < 1e-3
assert sink_error < 3e-3

# The inverse transformation and both definitions of lost dose.
for position in (0.0, 30.0, 120.0):
    integral = quad(lambda s: np.exp(-s) * erf(
        (position + D * s / h) / (2 * np.sqrt(D * t_end))),
        0, 50, epsabs=1e-11, epsrel=1e-11)[0]
    assert abs(integral - profile(position, t_end)) < 1e-9
emitted = quad(lambda r: 2 * r * h * surface(r * r),
               0, np.sqrt(t_end), epsabs=1e-10)[0]
missing = quad(lambda s: 1 - profile(s, t_end),
               0, depth, epsabs=1e-9, limit=200)[0]
assert abs(emitted / lost_length(t_end) - 1) < 1e-8
assert abs(missing / lost_length(t_end) - 1) < 1e-7

# High-precision derivatives test the equation and boundary condition.
mp.mp.dps = 40
test_D, test_h = mp.mpf("1.7"), mp.mpf("0.6")


def precise_profile(position, time):
    z = position / (2 * mp.sqrt(test_D * time))
    root = test_h * mp.sqrt(time / test_D)
    power = test_h * position / test_D + root**2
    return mp.erf(z) + mp.exp(power) * mp.erfc(z + root)


for position, time in ((mp.mpf("0.4"), mp.mpf("0.8")),
                       (mp.mpf(2), mp.mpf(3))):
    time_slope = mp.diff(lambda q: precise_profile(position, q), time)
    curvature = mp.diff(lambda q: precise_profile(q, time), position, 2)
    assert abs(time_slope - test_D * curvature) < mp.mpf("1e-10")
    wall_slope = mp.diff(lambda q: precise_profile(q, time), 0)
    wall_value = precise_profile(mp.mpf(0), time)
    assert abs(test_D * wall_slope - test_h * wall_value) < 1e-12
assert abs(precise_profile(mp.mpf(1), mp.mpf("1e-5")) - 1) < 1e-12

# Leading errors of the short-time and long-time approximations.
small = mp.mpf("0.0001")
exact_small = mp.exp(small**2) * mp.erfc(small)
remainder = exact_small - (1 - 2 * small / mp.sqrt(mp.pi) + small**2)
assert abs(remainder / small**3 + 4 / (3 * mp.sqrt(mp.pi))) < 1e-3
large = mp.mpf(30)
exact_large = mp.exp(large**2) * mp.erfc(large)
deficit = 1 - exact_large * mp.sqrt(mp.pi) * large
assert abs(2 * large**2 * deficit - 1) < 0.01

# Effects left out of the constant-coefficient, first-order model.
mass = 28.085 * const.atomic_mass
pressure = vapour_torr * const.torr
atom_flux = pressure / np.sqrt(
    2 * np.pi * mass * const.k * temperature)
recession = atom_flux / atom_density * 1e9
final_time = np.array([t_end])
pair = simulate(final_time, order=2)[0, 0]
enhanced = simulate(final_time, enhanced=True)[0, 0]
receding = simulate(final_time, recession=recession)[0, 0]
baseline = numeric[-1, 0]
assert pair > baseline
kB_eV = const.k / const.e
D_hot = D * np.exp(activation / kB_eV *
                   (1 / temperature - 1 / (temperature + 10)))
hot = surface(t_end, D_hot)

root = h * np.sqrt(t_end / D)
half_root = brentq(lambda s: erfcx(s) - 0.5, 0, 3)
half_time = half_root**2 * D / h**2
final = surface(t_end)
lost = lost_length(t_end)
sink_lost = 2 * np.sqrt(D * t_end / np.pi)
field_enhancement = C0 / np.sqrt(C0**2 + 4 * n_i**2)
carrier_ratio = (C0 + np.sqrt(C0**2 + 4 * n_i**2)) / (2 * n_i)

print(f"temperature: {temperature:.2f} K")
print(f"initial concentration C0: {C0:.3e} cm^-3")
print(f"diffusivity D: {D:.3f} nm^2/s")
print(f"diffusivity D, converted: {D * nm_to_cm**2:.3e} cm^2/s")
print(f"evaporation velocity h: {h:.4f} nm/s")
print(f"evaporation velocity, converted: {h * nm_to_cm:.3e} cm/s")
print(f"anneal time: {t_end:.0f} s")
print(f"length D/h: {D / h:.3f} nm")
print(f"diffusion length sqrt(Dt): {np.sqrt(D * t_end):.3f} nm")
print(f"crossover time D/h^2: {D / h**2:.1f} s")
print(f"h sqrt(t/D): {root:.5f} (no unit)")
print(f"tau = h^2 t/D: {root**2:.5f} (no unit)")
print(f"exp(tau): {np.exp(root**2):.5f} (no unit)")
print(f"erfc(sqrt(tau)): {final * np.exp(-root**2):.6f} (no unit)")
for t, c in zip(times, numeric):
    print(f"surface C/C0 at {t:.0f} s: formula {surface(t):.5f}, "
          f"solver {c[0]:.5f}")
print(f"final surface concentration: {final * C0:.4e} cm^-3")
print(f"time for surface to halve: {half_time:.1f} s")
for position in (50.0, 100.0, 200.0):
    print(f"final C/C0 at {position:.0f} nm: "
          f"{profile(position, t_end):.5f}")
print(f"lost dose / C0: {lost:.3f} nm")
print(f"lost dose: {lost * nm_to_cm * C0:.4e} cm^-2")
print(f"perfect-sink lost dose: {sink_lost * nm_to_cm * C0:.4e} cm^-2")
print(f"lost dose / perfect-sink dose: {lost / sink_lost:.5f}")
print(f"initial loss rate: {h * nm_to_cm * C0:.4e} cm^-2 s^-1")
print(f"final loss rate: {h * nm_to_cm * C0 * final:.4e} cm^-2 s^-1")
print(f"short-time estimate at 60 s, C/C0: "
      f"{1 - 2*h*np.sqrt(60/D/np.pi) + h**2*60/D:.5f}")
print(f"long-time estimate at 3600 s, C/C0: "
      f"{1 / (np.sqrt(np.pi) * root):.5f}")
print(f"largest solver surface error, C/C0: {surface_error:.2e}")
print(f"largest solver profile error, C/C0: {profile_error:.2e}")
print(f"largest relative dose error: {dose_error:.2e}")
print(f"largest error in transformed function w/C0: {sink_error:.2e}")
print(f"pair desorption, final surface C/C0: {pair:.5f}")
print(f"pair desorption, surface change: {100*(pair/baseline-1):.2f} %")
print(f"rough intrinsic carrier density: {n_i:.2e} cm^-3")
print(f"carrier ratio n/n_i at C0: {carrier_ratio:.4f}")
print(f"field enhancement at C0: {100 * field_enhancement:.2f} %")
print(f"enhanced diffusion, final surface C/C0: {enhanced:.5f}")
print(f"enhanced diffusion, surface change: "
      f"{100*(enhanced/baseline-1):.2f} %")
print(f"rough silicon vapour pressure: {vapour_torr:.1e} Torr")
print(f"silicon recession velocity: {recession:.3e} nm/s")
print(f"silicon removed: {recession * t_end:.3f} nm")
print(f"recession, final surface C/C0: {receding:.5f}")
print(f"recession, surface change: {100*(receding/baseline-1):.2f} %")
print(f"rough activation energy of D: {activation:.2f} eV")
print(f"D increase for +10 K: {100 * (D_hot / D - 1):.2f} %")
print(f"+10 K in D alone, surface C/C0: {hot:.5f}")
print(f"+10 K in D alone, surface change: {100*(hot/final-1):.2f} %")
print(f"wafer thickness: {wafer_nm / 1000:.0f} um")
print(f"wafer thickness / sqrt(Dt): {wafer_nm/np.sqrt(D*t_end):.1f}")
print("all tests passed")
```

Output:

```
temperature: 1273.15 K
initial concentration C0: 1.000e+18 cm^-3
diffusivity D: 1.300 nm^2/s
diffusivity D, converted: 1.300e-14 cm^2/s
evaporation velocity h: 0.0300 nm/s
evaporation velocity, converted: 3.000e-09 cm/s
anneal time: 3600 s
length D/h: 43.333 nm
diffusion length sqrt(Dt): 68.411 nm
crossover time D/h^2: 1444.4 s
h sqrt(t/D): 1.57870 (no unit)
tau = h^2 t/D: 2.49231 (no unit)
exp(tau): 12.08914 (no unit)
erfc(sqrt(tau)): 0.025574 (no unit)
surface C/C0 at 60 s: formula 0.80596, solver 0.80597
surface C/C0 at 600 s: formula 0.54849, solver 0.54849
surface C/C0 at 3600 s: formula 0.30916, solver 0.30916
final surface concentration: 3.0916e+17 cm^-3
time for surface to halve: 854.4 s
final C/C0 at 50 nm: 0.62352
final C/C0 at 100 nm: 0.83111
final C/C0 at 200 nm: 0.98216
lost dose / C0: 47.257 nm
lost dose: 4.7257e+12 cm^-2
perfect-sink lost dose: 7.7193e+12 cm^-2
lost dose / perfect-sink dose: 0.61219
initial loss rate: 3.0000e+09 cm^-2 s^-1
final loss rate: 9.2749e+08 cm^-2 s^-1
short-time estimate at 60 s, C/C0: 0.81156
long-time estimate at 3600 s, C/C0: 0.35738
largest solver surface error, C/C0: 2.29e-06
largest solver profile error, C/C0: 2.53e-06
largest relative dose error: 7.03e-06
largest error in transformed function w/C0: 1.15e-05
pair desorption, final surface C/C0: 0.48001
pair desorption, surface change: 55.26 %
rough intrinsic carrier density: 7.00e+18 cm^-3
carrier ratio n/n_i at C0: 1.0740
field enhancement at C0: 7.12 %
enhanced diffusion, final surface C/C0: 0.31847
enhanced diffusion, surface change: 3.01 %
rough silicon vapour pressure: 1.0e-08 Torr
silicon recession velocity: 3.715e-04 nm/s
silicon removed: 1.338 nm
recession, final surface C/C0: 0.31497
recession, surface change: 1.88 %
rough activation energy of D: 3.70 eV
D increase for +10 K: 30.06 %
+10 K in D alone, surface C/C0: 0.34159
+10 K in D alone, surface change: 10.49 %
wafer thickness: 725 um
wafer thickness / sqrt(Dt): 10597.8
all tests passed
```
